# Pulse fluence at which carriers cancel the Kerr index

## Result

A square pulse has intensity $I$, length $T$ and fluence $F=IT$. The index change is $\Delta n=n_2I-k_nN$, where $N$ is the density of carrier pairs made by two-photon absorption with coefficient $b$. For $T/\tau\to0$, with $\tau$ the carrier lifetime, $\Delta n$ at the trailing edge vanishes at the local fluence

$$F_0=\frac{2\hbar\omega\,n_2}{k_n b},$$

independent of $T$. For finite $T/\tau$, cancellation at depth $z$ needs the input fluence

$$F_{\rm in}=\frac{F_0T}{D-T_z},\qquad D=\tau(1-e^{-T/\tau}),\qquad T_z=\frac{2\hbar\omega n_2z}{k_n},$$

and is possible if and only if $T_z<D$.

**Premises.** All coefficients are positive and constant, and intensity is uniform over the cross-section. No carriers precede the pulse. Time is measured from its leading edge. Two-photon absorption is the sole loss, and dispersion is omitted.

## Dimensional analysis

Count index change and carrier pairs as separate dimensions, besides energy, length and time. The energy per pair is $2\hbar\omega$. The seven quantities $n_2,k_n,b,2\hbar\omega,T,\tau,z$ then leave two independent groups:

$$F_{\rm in}=F_0\,\Phi(T/\tau,\;T_z/\tau).$$

## Regimes and crossovers

| Regime | $F_{\rm in}$ with leading correction |
|---|---|
| small $n_2$, $\omega$, $z$ or large $k_n$: $T_z\ll D$ | $(F_0T/D)(1+T_z/D)$ |
| large $n_2$, $\omega$, $z$ or small $k_n$, $T$, $\tau$: $\delta=1-T_z/D\to0^+$ | $(T/bz)(1/\delta-1)$ |
| $T_z\ll T\ll\tau$ | $F_0(1+T_z/T+T/2\tau)$ |
| $T\gg\tau$, fixed $T_z<\tau$ | $\dfrac{F_0T}{\tau-T_z}\left(1+\dfrac{\tau e^{-T/\tau}}{\tau-T_z}\right)$ |
| any $b$, other parameters fixed | proportional to $1/b$ |

At $z=0$ the short- and long-pulse asymptotes, $F_0$ and $F_0T/\tau$, meet at $T=\tau$. At $z>0$ the two corrections in the third row are equal at $T=\sqrt{2\tau T_z}$, where their sum is smallest. Cancellation becomes unreachable at $T_z=D$. For $T_z<\tau$ this sets the shortest-pulse bound $T_*=-\tau\ln(1-T_z/\tau)$.

## Proof

Each absorption event removes $2\hbar\omega$ and creates one pair:

$$\frac{\partial I}{\partial z}=-bI^2,\qquad \frac{\partial N}{\partial t}=\frac{bI^2}{2\hbar\omega}-\frac N\tau .$$

With constant $I$ during the pulse, the second equation gives $N(T)=bI^2D/(2\hbar\omega)$. Setting $n_2I=k_nN(T)$ with $I>0$ gives $I=F_0/D$. As $T/\tau\to0$, $D/T\to1$, so $IT\to F_0$.

The first equation preserves the square shape and gives $1/I(z)=1/I(0)+bz$. Hence

$$\frac1{I(0)}=\frac D{F_0}-bz=\frac{D-T_z}{F_0},$$

because $bF_0z=T_z$. Multiplying $I(0)$ by $T$ proves the formula, and $I(0)>0$ requires $T_z<D$.

The first row expands $1/(D-T_z)$ in $T_z/D$. The second uses $F_0=T_z/(bz)$ and $T_z=D(1-\delta)$. The third uses $D/T=1-T/2\tau+\dots$, and the fourth expands in $e^{-T/\tau}$. The last follows because $D$ and $T_z$ do not contain $b$.

## Numbers for a silicon-wire model

At 1550 nm the photon energy is 0.800 eV. The compiled silicon gap, 1.12 eV at 300 K (Wing 2021), lies between one and two photon energies, so two photons supply enough energy for a pair.

The model assumes $n_2=$ 5 × 10⁻¹⁸ m²/W, $b=$ 5 × 10⁻¹² m/W, $k_n=$ 5 × 10⁻²⁷ m³ and $\tau=$ 1 ns. For $T=$ 100 fs:

| Quantity | Model value |
|---|---|
| $F_0$ | 51.3 J/m² |
| Local intensity $F_0/D$ | 5.13 × 10¹⁴ W/m² |
| Pair density at cancellation | 5.13 × 10²³ m⁻³ |
| Depth bound $D/(bF_0)$ | 390 µm |
| $T_z$ at $z=$ 20 µm | 5.13 fs |
| $F_{\rm in}$ at that depth | 54.0 J/m² |
| $\sqrt{2\tau T_z}$ at that depth | 3200 fs |